# Square-root and logarithmic spreading of tracer in leaky fast diffusion paths: test program

```python
"""
Result under test: tracer released in a leaky fast path has
    <z^2> = 2 D t + 2 (D_fast - D) T(t),
T = mean time spent in the path. At late times
    plane: T = k delta sqrt(t/(pi D))
    pipe:  T = k a^2/(4 D) [ln(4 D t/a^2) - gamma].
D: crystal diffusivity; D_fast: diffusivity along the path; delta: slab
width; a: pipe radius; k: path/crystal concentration ratio at the interface;
gamma: Euler's constant; z: position along the path.
Tests use dimensionless units; the worked example uses nm and s.
"""
import numpy as np
from scipy import constants
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import erfcx, kve, lambertw

GAMMA = np.euler_gamma


# ---------- derived formulas ----------
def invert_laplace(transform, t, terms=24):
    """Fixed Talbot inversion of a Laplace transform at time t."""
    j = np.arange(1, terms)
    angle = j * np.pi / terms
    cot = 1 / np.tan(angle)
    nodes = np.concatenate(([2 * terms / 5 + 0j],
                            2 * j * np.pi / 5 * (cot + 1j)))
    weights = np.exp(nodes)
    weights[0] *= 0.5
    weights[1:] *= 1 + 1j * angle * (1 + cot**2) - 1j * cot
    return 2 / (5 * t) * np.sum((weights * transform(nodes / t)).real)


def pipe_transform(p, D, a, k):
    x = a * np.sqrt(p / D)
    return 1 / (p + 2 * D / (k * a**2) * x * kve(1, x) / kve(0, x))


def path_probability(shape, t, D, size, k):
    """size = delta for the plane, a for the pipe."""
    if shape == "plane":
        tau = (k * size)**2 / (4 * D)
        return erfcx(np.sqrt(t / tau))
    return invert_laplace(lambda p: pipe_transform(p, D, size, k), t)


def path_time(shape, t, D, size, k):
    if shape == "plane":
        tau = (k * size)**2 / (4 * D)
        y = t / tau
        return tau * (erfcx(np.sqrt(y)) - 1 + 2 * np.sqrt(y / np.pi))
    return invert_laplace(lambda p: pipe_transform(p, D, size, k) / p, t)


def late_path_time(shape, t, D, size, k):
    if shape == "plane":
        return k * size * np.sqrt(t / (np.pi * D))
    return k * size**2 / (4 * D) * (np.log(4 * D * t / size**2) - GAMMA)


# ---------- independent finite-volume lattice, crystal D = 1 ----------
def transverse_lattice(shape, t, k, inner_cells=1, inner_D=np.inf):
    """Half-width or radius of the path is 1; infinite inner_D = well mixed.
    Returns the symmetrised rate matrix, root capacities, and path mask."""
    first, growth, extent = 0.02, 1.05, 8 * np.sqrt(t)
    count = int(np.ceil(np.log(1 + extent * (growth - 1) / first)
                        / np.log(growth)))
    outer = 1 + np.cumsum(first * growth**np.arange(count))
    edges = np.concatenate((np.linspace(0, 1, inner_cells + 1), outer))
    mid = (edges[1:] + edges[:-1]) / 2
    inside = mid < 1
    if shape == "plane":
        volume = 2 * np.diff(edges)

        def resistance(left, right):
            return (right - left) / 2
    else:
        volume = np.pi * np.diff(edges**2)

        def resistance(left, right):
            return np.log(right / left) / (2 * np.pi)
    mobility = np.where(inside, inner_D * k, 1.0)
    face = edges[1:-1]
    conductance = 1 / (resistance(mid[:-1], face) / mobility[:-1]
                       + resistance(face, mid[1:]) / mobility[1:])
    root = np.sqrt(volume * np.where(inside, k, 1.0))
    loss = np.zeros(len(mid))
    loss[:-1] += conductance
    loss[1:] += conductance
    matrix = (np.diag(-loss) + np.diag(conductance, 1)
              + np.diag(conductance, -1))
    return matrix / np.outer(root, root), root, inside


def lattice_path_time(shape, t, k, **options):
    matrix, root, inside = transverse_lattice(shape, t, k, **options)
    rates, modes = eigh(matrix)
    start = root * inside
    start /= np.linalg.norm(start)
    tiny = np.abs(rates * t) < 1e-9
    safe = np.where(tiny, 1.0, rates)
    integral = np.where(tiny, t, np.expm1(rates * t) / safe)
    return np.sum((modes.T @ start)**2 * integral)


def lattice_displacement(shape, t, k, D_fast):
    """Sum of z^2 over the full two-coordinate lattice distribution."""
    matrix, root, inside = transverse_lattice(shape, t, k)
    half, spacing = 60, 8.0
    z = spacing * np.arange(-half, half + 1)
    hop = (np.diag(-2 * np.ones(len(z))) + np.diag(np.ones(len(z) - 1), 1)
           + np.diag(np.ones(len(z) - 1), -1))
    hop[0, 0] = hop[-1, -1] = -1
    z_rates, z_modes = eigh(hop / spacing**2)
    along = np.where(inside, D_fast, 1.0)
    start = root * inside / np.sum(root**2 * inside)
    density = np.zeros(len(z))
    for rate, mode in zip(z_rates, z_modes.T):
        e, v = eigh(matrix + rate * np.diag(along))
        total = (root @ v) @ (np.exp(e * t) * (v.T @ start))
        density += mode * mode[half] * total
    assert abs(density.sum() - 1) < 1e-6
    return np.sum(z**2 * density)


TEST_SIZE = {"plane": 2.0, "pipe": 1.0}
k_test = 2.0
print("TESTS (D = 1, half-width or radius = 1, k = 2; dimensionless)")
for shape, size in TEST_SIZE.items():
    direct = lattice_displacement(shape, 100.0, k_test, 20.0)
    formula = 200.0 + 2 * 19.0 * path_time(shape, 100.0, 1.0, size, k_test)
    print(f"{shape}: <z^2> lattice {direct:.2f}, formula {formula:.2f}")
    assert abs(direct / formula - 1) < 5e-3   # finite mesh

times = np.array([1e3, 1e4, 1e5])
plane_T = np.array([lattice_path_time("plane", t, k_test) for t in times])
pipe_T = np.array([lattice_path_time("pipe", t, k_test) for t in times])
exponent = np.log10(plane_T[2] / plane_T[1])
steps = np.diff(pipe_T)
expected_step = k_test / 4 * np.log(10)
print(f"plane: lattice growth exponent of T, last decade {exponent:.4f}")
print(f"pipe: lattice gain of T per decade {steps[0]:.4f}, {steps[1]:.4f}"
      f"; formula {expected_step:.4f}")
assert abs(exponent - 0.5) < 0.01
assert np.all(np.abs(steps / expected_step - 1) < 0.01)
late_pipe = late_path_time("pipe", 1e5, 1.0, 1.0, k_test)
print(f"pipe: T at t=1e5 lattice {pipe_T[2]:.4f}, late law {late_pipe:.4f}")
assert abs(pipe_T[2] / late_pipe - 1) < 5e-3
errors = [abs(path_time("pipe", t, 1.0, 1.0, k_test)
              - late_path_time("pipe", t, 1.0, 1.0, k_test))
          for t in (1e2, 1e3, 1e4)]
assert errors[0] > 4 * errors[1] > 16 * errors[2]

# Resolved transverse diffusion (inner_D = 1) against a well-mixed path
for shape, mixed, law in (("plane", plane_T[2], 2.0**2 / 12),
                          ("pipe", pipe_T[2], 1.0 / 8)):
    resolved = lattice_path_time(shape, 1e5, k_test,
                                 inner_cells=20, inner_D=1.0)
    print(f"{shape}: mixing shift of T lattice {resolved - mixed:.4f}, "
          f"formula {law:.4f}")
    assert abs((resolved - mixed) / law - 1) < 0.03

# ---------- worked example: rough regime of hot tantalum ----------
CM2_TO_NM2 = 1e14
D_cm, fast_cm = 1e-14, 1e-9
D, D_fast = D_cm * CM2_TO_NM2, fast_cm * CM2_TO_NM2
width, radius, k = 0.5, 0.5, 1.0
anneal, temperature = 3600.0, 1600.0
grain_nm, density_cm = 1e4, 1e7
density_nm = density_cm / CM2_TO_NM2
contrast = D_fast - D
SIZE = {"plane": width, "pipe": radius}

print("EXAMPLE (rough tantalum-like parameters)")
print(f"temperature {temperature:.0f} K; anneal {anneal:.0f} s; k = {k:.0f}")
print(f"D = {D_cm:.1e} cm2/s = {D:.1f} nm2/s")
print(f"D_fast = {fast_cm:.1e} cm2/s = {D_fast:.1e} nm2/s")
print(f"delta = {width} nm; a = {radius} nm")
print(f"plane escape time tau = {(k * width)**2 / (4 * D):.4f} s")
print(f"pipe time scale k a^2/(4D) = {k * radius**2 / (4 * D):.4f} s")
print(f"bulk spread sqrt(D t) = {np.sqrt(D * anneal):.1f} nm")
print("t (s) | excess <z^2> plane, pipe (nm2) | 2Dt (nm2)")
for t in (36.0, 360.0, 3600.0, 36000.0):
    excess = [2 * contrast * path_time(s, t, D, SIZE[s], k) for s in SIZE]
    print(f"{t:.0f} | {excess[0]:.4e}, {excess[1]:.4e} | {2 * D * t:.4e}")

fast_time, rms = {}, {}
for shape, size in SIZE.items():
    fast_time[shape] = path_time(shape, anneal, D, size, k)
    late = late_path_time(shape, anneal, D, size, k)
    inside_now = path_probability(shape, anneal, D, size, k)
    msd = 2 * D * anneal + 2 * contrast * fast_time[shape]
    rms[shape] = np.sqrt(msd)
    slope = 2 * anneal * (D + contrast * inside_now) / msd
    print(f"{shape}: T = {fast_time[shape]:.4f} s; late law {late:.4f} s")
    print(f"{shape}: fraction still in path {inside_now:.3e}")
    print(f"{shape}: total <z^2> = {msd:.4e} nm2; rms = {rms[shape]:.1f} nm")
    print(f"{shape}: local exponent of total <z^2> = {slope:.3f}")

# Crossover to bulk diffusion, D_fast >> D: closed formulas against roots
plane_value = (contrast / D)**2 * (k * width)**2 / (np.pi * D)
pipe_rate = contrast * k * radius**2 / (4 * D**2)
pipe_value = -pipe_rate * lambertw(-np.exp(GAMMA) * D / (k * contrast),
                                   -1).real
formulas = {"plane": (plane_value / 4, plane_value),
            "pipe": (pipe_rate, pipe_value)}
for shape, size in SIZE.items():
    upper = 1e12 if shape == "plane" else 1e7
    rate_root = brentq(lambda t: contrast * path_probability(
        shape, t, D, size, k) - D, 1e3, upper)
    value_root = brentq(lambda t: contrast * path_time(
        shape, t, D, size, k) - D * t, 1e3, upper)
    rate_law, value_law = formulas[shape]
    print(f"{shape}: equal rates at {rate_law:.4e} s (root {rate_root:.4e})")
    print(f"{shape}: equal values at {value_law:.4e} s "
          f"(root {value_root:.4e})")
    assert abs(rate_root / rate_law - 1) < 0.01
    assert abs(value_root / value_law - 1) < 0.01

print("NEGLECTED EFFECTS at the anneal time")
mix = {"plane": width**2 / (12 * D_fast), "pipe": radius**2 / (8 * D_fast)}
neighbour = {"plane": width / grain_nm * anneal,
             "pipe": density_nm * np.pi * radius**2 * anneal}
for shape in SIZE:
    print(f"{shape}: finite mixing changes T by "
          f"{100 * mix[shape] / fast_time[shape]:.1e} %")
    print(f"{shape}: parallel neighbours at random positions add "
          f"{100 * neighbour[shape] / fast_time[shape]:.2f} % to T")
log_factor = np.log(4 * D * anneal / radius**2) - GAMMA
print(f"pipe: factor 2 in radius inside log only: "
      f"{100 * 2 * np.log(2) / log_factor:.1f} %")
spacing_nm = 1 / np.sqrt(density_nm)
print(f"grain size {grain_nm:.0f} nm; rms/grain = "
      f"{rms['plane'] / grain_nm:.3f}")
print(f"dislocation density {density_cm:.0e} cm-2; spacing "
      f"{spacing_nm:.0f} nm; rms/spacing = {rms['pipe'] / spacing_nm:.3f}")
Q_bulk, Q_fast, offset = 4.0, 2.5, 10.0
k_eV = constants.k / constants.e
inverse_shift = (1 / temperature - 1 / (temperature + offset)) / k_eV
D_hot = D * np.exp(Q_bulk * inverse_shift)
fast_hot = D_fast * np.exp(Q_fast * inverse_shift)
print(f"rough activation energies: crystal {Q_bulk} eV, path {Q_fast} eV")
for shape, size in SIZE.items():
    hot = (fast_hot - D_hot) * path_time(shape, anneal, D_hot, size, k)
    change = hot / (contrast * fast_time[shape]) - 1
    print(f"{shape}: +{offset:.0f} K changes excess <z^2> by "
          f"{100 * change:+.1f} %")

print("verified")
```

It prints:

```
TESTS (D = 1, half-width or radius = 1, k = 2; dimensionless)
plane: <z^2> lattice 922.49, formula 922.40
pipe: <z^2> lattice 302.46, formula 302.45
plane: lattice growth exponent of T, last decade 0.5052
pipe: lattice gain of T per decade 1.1527, 1.1515; formula 1.1513
pipe: T at t=1e5 lattice 6.1611, late law 6.1610
plane: mixing shift of T lattice 0.3314, formula 0.3333
pipe: mixing shift of T lattice 0.1255, formula 0.1250
EXAMPLE (rough tantalum-like parameters)
temperature 1600 K; anneal 3600 s; k = 1
D = 1.0e-14 cm2/s = 1.0 nm2/s
D_fast = 1.0e-09 cm2/s = 1.0e+05 nm2/s
delta = 0.5 nm; a = 0.5 nm
plane escape time tau = 0.0625 s
pipe time scale k a^2/(4D) = 0.0625 s
bulk spread sqrt(D t) = 60.0 nm
t (s) | excess <z^2> plane, pipe (nm2) | 2Dt (nm2)
36 | 3.2630e+05, 7.2279e+04 | 7.2000e+01
360 | 1.0581e+06, 1.0102e+05 | 7.2000e+02
3600 | 3.3726e+06, 1.2980e+05 | 7.2000e+03
36000 | 1.0692e+07, 1.5858e+05 | 7.2000e+04
plane: T = 16.8633 s; late law 16.9257 s
plane: fraction still in path 2.351e-03
plane: total <z^2> = 3.3798e+06 nm2; rms = 1838.4 nm
plane: local exponent of total <z^2> = 0.503
pipe: T = 0.6490 s; late law 0.6490 s
pipe: fraction still in path 1.736e-05
pipe: total <z^2> = 1.3700e+05 nm2; rms = 370.1 nm
pipe: local exponent of total <z^2> = 0.144
plane: equal rates at 1.9894e+08 s (root 1.9894e+08)
plane: equal values at 7.9576e+08 s (root 7.9575e+08)
pipe: equal rates at 6.2499e+03 s (root 6.2498e+03)
pipe: equal values at 8.4633e+04 s (root 8.4633e+04)
NEGLECTED EFFECTS at the anneal time
plane: finite mixing changes T by 1.2e-06 %
plane: parallel neighbours at random positions add 1.07 % to T
pipe: finite mixing changes T by 4.8e-05 %
pipe: parallel neighbours at random positions add 0.04 % to T
pipe: factor 2 in radius inside log only: 13.4 %
grain size 10000 nm; rms/grain = 0.184
dislocation density 1e+07 cm-2; spacing 3162 nm; rms/spacing = 0.117
rough activation energies: crystal 4.0 eV, path 2.5 eV
plane: +10 K changes excess <z^2> by +2.3 %
pipe: +10 K changes excess <z^2> by -4.9 %
verified
```
